# Transport and quantum lifetimes for remote ionised donors behind a spacer: test program

```python
"""
Result under test: electrons of a thin 2D gas scattered by random ionised
donors in a plane at distance d have, for kF*d >> 1 and s = qTF*d >> 1,
    tau_t/tau_q = 4 (kF d)^2 [1 + 2/s - 3/(2 s^2)] - 5/4 + smaller terms.
tau_q: quantum lifetime (all collisions); tau_t: transport lifetime
(collisions weighted by 1-cos(theta)); kF: Fermi wavenumber;
qTF: Thomas-Fermi screening wavenumber; n: electron sheet density;
n_i: donor sheet density. SI units inside, device units in the printout.
A 'kernel' is the squared scattering potential in units of (pi hbar^2/m)^2.
"""
import math
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

e, hbar, kB = const.e, const.hbar, const.k
nm = 1e-9

# Rough typical GaAs/AlGaAs parameters
mass_ratio, eps_r = 0.067, 12.9
m, eps = mass_ratio * const.m_e, eps_r * const.epsilon_0
n, n_i, d, T = 2e15, 2e15, 40 * nm, 1.5
dos = m / (math.pi * hbar**2)
qTF = e**2 * dos / (2 * eps)
kF = math.sqrt(2 * math.pi * n)
vF = hbar * kF / m
EF = n / dos


def remote_kernel(distance, q_screen=qTF):
    return lambda q: (q_screen / (q + q_screen))**2 * math.exp(-2*q*distance)


def angular_integrals(kernel, k):
    """Integrals over theta in (0, pi), without and with 1-cos(theta)."""
    opts = dict(epsabs=0, epsrel=1e-11, limit=300)
    every = quad(lambda t: kernel(2*k*math.sin(t/2)), 0, math.pi, **opts)[0]
    weighted = quad(lambda t: 2*math.sin(t/2)**2 * kernel(2*k*math.sin(t/2)),
                    0, math.pi, **opts)[0]
    return every, weighted


def rates(kernel, density, k=kF):
    every, weighted = angular_integrals(kernel, k)
    prefactor = density * math.pi * hbar / m
    return prefactor * every, prefactor * weighted


def ratio(kernel, k=kF):
    every, weighted = angular_integrals(kernel, k)
    return every / weighted


def expansion(distance, k=kF):
    s = qTF * distance
    return 4*(k*distance)**2 * (1 + 2/s - 1.5/s**2) - 1.25


def strong_ratio(K):
    """Ratio for perfect screening at K = kF*d."""
    return ratio(lambda q: math.exp(-2*q), K)


def mobility(rate_t):
    return e / (m * rate_t) * 1e4      # cm2/Vs


# TEST: screened potential against a finite-difference Poisson solution
step, q_test = 0.1 * nm, 1 / d
i_gas = 4000
i_donor = i_gas + round(d / step)
size = i_donor + 4001
bands = np.zeros((3, size))
bands[0, 1:] = bands[2, :-1] = -1 / step**2
bands[1] = 2 / step**2 + q_test**2
bands[1, i_gas] += e**2 * dos / eps / step
source = np.zeros(size)
source[i_donor] = e**2 / eps / step
U_grid = solve_banded((1, 1), bands, source)[i_gas]
U_formula = e**2 * math.exp(-q_test*d) / (2*eps*(q_test + qTF))
assert abs(U_grid / U_formula - 1) < 1e-4

# TEST: transport lifetime against a direct solution of the Boltzmann equation
rate_q, rate_t = rates(remote_kernel(d), n_i)
tau_q, tau_t = 1 / rate_q, 1 / rate_t
M = 720
angle = 2 * np.pi * np.arange(M) / M
transfer = 2*kF*np.abs(np.sin((angle[:, None] - angle[None, :]) / 2))
U_matrix = e**2 * np.exp(-transfer*d) / (2*eps*(transfer + qTF))
jump = n_i * m / (2*np.pi*hbar**3) * U_matrix**2 * (2*np.pi/M)
collision = (np.diag(jump.sum(axis=1)) - jump) / rate_t
response = np.linalg.solve(collision + np.ones((M, M))/M, np.cos(angle))
tau_boltzmann = (response @ np.cos(angle)) / (M/2) / rate_t
assert abs(tau_boltzmann / tau_t - 1) < 2e-3


# TEST: both rates against phases and deflections on straight real-space paths
def path_rates(distance):
    t, wt = np.polynomial.laguerre.laggauss(30)
    g, wg = np.polynomial.legendre.leggauss(120)
    a, wa = g * np.pi/2, wg * np.pi/2
    b = distance * np.tan(a)
    db = wa * distance / np.cos(a)**2
    scale = np.sqrt(distance**2 + b**2)[:, None]
    x = scale * np.tan(a)[None, :]
    dx = scale * (wa / np.cos(a)**2)[None, :]
    r2 = b[:, None]**2 + x**2
    V, force = np.zeros_like(r2), np.zeros_like(r2)
    for tj, wj in zip(t, wt):
        h = distance + tj / qTF
        c = e**2 / (2*eps) * wj / qTF * h / (2*np.pi)
        V += c / (h*h + r2)**1.5
        force += 3 * c * b[:, None] / (h*h + r2)**2.5
    phase = (V * dx).sum(axis=1) / (hbar * vF)
    deflection = (force * dx).sum(axis=1) / (vF * hbar * kF)
    return (n_i*vF*np.sum(phase**2 * db),
            n_i*vF*np.sum(deflection**2 / 2 * db))


far = 400 * nm
for path, golden in zip(path_rates(far), rates(remote_kernel(far), n_i)):
    assert abs(path / golden - 1) < 1e-3

# TEST: limiting rates, mean free path, and order of the expansion's error
K_big = 50.0
d_big = K_big / kF
lim_q, lim_t = rates(lambda q: math.exp(-2*q*d_big), n_i)
assert abs(lim_q / (math.pi*hbar*n_i/(2*m*K_big)) - 1) < 1e-3
assert abs(lim_t / (math.pi*hbar*n_i/(8*m*K_big**3)) - 1) < 1e-3
assert abs(vF / lim_q / d_big / (4*n/n_i) - 1) < 1e-3
error = [(ratio(remote_kernel(x)) - expansion(x)) / (4*(kF*x)**2)
         for x in (1000*nm, 2000*nm)]
assert 7.4 < error[0] / error[1] < 8.6     # relative error falls as d^-3

# TEST: perfect screening gives a lower bound that rises with kF*d
K_grid = [0.3, 0.6, 1.0, 1.7, 3.0, 5.0, 9.0]
bound = [strong_ratio(K) for K in K_grid]
assert all(x < y for x, y in zip(bound, bound[1:]))
for K, low in zip(K_grid, bound):
    for s_value in (0.3, 1.0, 5.0, 30.0):
        assert ratio(remote_kernel(1.0, s_value), K) > low

R = ratio(remote_kernel(d))
K_ten = brentq(lambda K: strong_ratio(K) - 10, 0.5, 5)
d_ten = brentq(lambda x: ratio(remote_kernel(x*nm)) - 10, 2, 40) * nm
f = 1.01
exp_d = math.log(ratio(remote_kernel(d*f)) / ratio(remote_kernel(d/f)))
exp_d /= 2 * math.log(f)
exp_k = math.log(ratio(remote_kernel(d), kF*f) / ratio(remote_kernel(d), kF/f))
exp_k /= 2 * math.log(f)
assert 1.6 < exp_d < 2 and abs(exp_k - 2) < 0.1

# Finite thickness: variational state z*exp(-b z/2), coefficients at b = 1
z, y = sp.symbols("z y", positive=True)
psi = z * sp.exp(-z/2) / sp.sqrt(2)
dens = sp.expand(psi**2)
kin = sp.integrate(sp.expand(sp.diff(psi, z)**2), (z, 0, sp.oo)) / 2
tail = sp.integrate(dens.subs(z, y), (y, z, sp.oo))
pot = sp.integrate(sp.expand(tail).subs(z, y), (y, 0, z))
mean_pot = sp.integrate(sp.expand(dens * pot), (z, 0, sp.oo))
overlap = float(sp.integrate(sp.expand(dens**2), (z, 0, sp.oo)))
b_var = (float(mean_pot/kin) * m * e**2 * n / (4*eps*hbar**2))**(1/3)


def donor_factor(u):
    return 1 / (1 + u)**3


def gas_factor(u):
    return (8 + 9*u + 3*u*u) / (8 * (1 + u)**3)


# TEST: form factors against sums over the charge density
zg = np.arange(0, 30, 0.02)
weight = zg**2 * np.exp(-zg) / 2 * 0.02
u0 = 0.3
pair_sum = weight @ np.exp(-u0*np.abs(zg[:, None] - zg[None, :])) @ weight
assert abs(pair_sum / gas_factor(u0) - 1) < 1e-3
assert abs(weight @ np.exp(-u0*zg) / donor_factor(u0) - 1) < 1e-3


def thick_kernel(q):
    u = q / b_var
    return (qTF*donor_factor(u)/(q + qTF*gas_factor(u)))**2 * math.exp(-2*q*d)


def local_field_kernel(q):
    G = q / (2 * math.sqrt(q*q + kF*kF))
    return (qTF / (q + qTF*(1 - G)))**2 * math.exp(-2*q*d)


T_freeze = 100.0


def correlated_kernel(q):
    """Linear-response structure factor of donor charges frozen at T_freeze,
    in the limit where only a small fraction of the donors is ionised."""
    v = e**2/(2*eps*q) * (1 - qTF/(q + qTF)*math.exp(-2*q*d))
    return remote_kernel(d)(q) / (1 + n_i*v/(kB*T_freeze))


N_back, half_slab = 1e20, 200 * nm


def background_kernel(q):
    """Impurities spread evenly over |z| < half_slab; per volume density."""
    return (qTF/(q + qTF))**2 * (-math.expm1(-2*q*half_slab)) / q


thick = rates(thick_kernel, n_i)
local = rates(local_field_kernel, n_i)
corr = rates(correlated_kernel, n_i)
back = rates(background_kernel, N_back)
both = (rate_q + back[0], rate_t + back[1])
corr_back = (corr[0] + back[0], corr[1] + back[1])
for pair in (thick, local, corr, both, corr_back):
    assert pair[0] / pair[1] > 10

variance = quad(lambda x: x*remote_kernel(d)(x/d), 0, 40)[0] / d**2
V_rms = math.sqrt(n_i * variance / (2*math.pi)) / dos
coupling = e**2*math.sqrt(math.pi*n_i) / (4*math.pi*eps*kB*T_freeze)
D_ac, rho, sound = 8*e, 5300.0, 5200.0     # rough GaAs values
rate_ph = m*D_ac**2*kB*T*overlap*b_var / (hbar**3*rho*sound**2)
T_BG = 2*hbar*sound*kF / kB

print(f"mass {mass_ratio} m_e, relative permittivity {eps_r}")
print(f"n = {n*1e-4:.2e} cm^-2, n_i = {n_i*1e-4:.2e} cm^-2")
print(f"spacer d = {d/nm:.0f} nm, temperature = {T} K")
print(f"kF = {kF*nm:.4f} nm^-1, qTF = {qTF*nm:.4f} nm^-1")
print(f"Fermi energy = {EF/e*1e3:.2f} meV, vF = {vF:.3e} m/s")
print(f"kF d = {kF*d:.3f}, s = qTF d = {qTF*d:.3f}")
print(f"tau_q = {tau_q*1e12:.3f} ps")
print(f"tau_t = {tau_t*1e12:.1f} ps")
print(f"tau_t from Boltzmann solution = {tau_boltzmann*1e12:.1f} ps")
print(f"mobility, remote donors = {mobility(rate_t):.3e} cm2/Vs")
mu_limit = 8*e*(kF*d)**3/(math.pi*hbar*n_i)*1e4
print(f"mobility, large-spacer formula = {mu_limit:.3e} cm2/Vs")
print(f"ratio tau_t/tau_q = {R:.2f}")
print(f"rms angle measure sqrt(2/ratio) = {math.degrees((2/R)**0.5):.2f} deg")
print("d (nm) | kF d | 4(kF d)^2 | expansion | full ratio")
for x in (10, 20, 40, 80):
    print(f"{x} | {kF*x*nm:.3f} | {4*(kF*x*nm)**2:.2f} | "
          f"{expansion(x*nm):.2f} | {ratio(remote_kernel(x*nm)):.2f}")
print(f"local exponent in d at fixed n = {exp_d:.3f}")
print(f"local exponent in kF at fixed d = {exp_k:.3f}")
print(f"kF d for ratio 10, perfect screening = {K_ten:.3f}")
print(f"spacer for ratio 10, example density = {d_ten/nm:.2f} nm")
print(f"largest phase scale 1/(kF d) = {1/(kF*d):.3f} rad")
print(f"quantum mean free path = {vF*tau_q/nm:.0f} nm")
print(f"quantum mean free path / d = {vF*tau_q/d:.2f}")
print(f"rms potential = {V_rms/e*1e3:.3f} meV, over EF = {V_rms/EF:.3f}")
print(f"Fang-Howard mean depth 3/b = {3/b_var/nm:.2f} nm")
print("case: tau_q (ps) | mobility (cm2/Vs) | ratio")
for name, pair in (("finite thickness", thick), ("local field", local),
                   ("correlated donors", corr), ("background only", back),
                   ("random donors + background", both),
                   ("correlated donors + background", corr_back)):
    print(f"{name}: {1e12/pair[0]:.3f} | {mobility(pair[1]):.3e} | "
          f"{pair[0]/pair[1]:.2f}")
print(f"donor freezing temperature = {T_freeze:.0f} K (rough)")
print(f"donor coupling (Coulomb/thermal energy) = {coupling:.2f}")
print(f"background density = {N_back*1e-6:.1e} cm^-3 (rough)")
print(f"background half-slab = {half_slab/nm:.0f} nm")
print(f"kB T / EF = {kB*T/EF:.4f}")
print(f"phonon inputs: {D_ac/e:.0f} eV, {rho:.0f} kg/m3, {sound:.0f} m/s")
print(f"Bloch-Grueneisen temperature = {T_BG:.2f} K")
print(f"deformation phonon rate / donor rate (equipartition, overestimate) = {rate_ph/rate_t:.4f}")
print("success")
```

Running it gives:

```
mass 0.067 m_e, relative permittivity 12.9
n = 2.00e+11 cm^-2, n_i = 2.00e+11 cm^-2
spacer d = 40 nm, temperature = 1.5 K
kF = 0.1121 nm^-1, qTF = 0.1963 nm^-1
Fermi energy = 7.15 meV, vF = 1.937e+05 m/s
kF d = 4.484, s = qTF d = 7.852
tau_q = 0.923 ps
tau_t = 90.6 ps
tau_t from Boltzmann solution = 90.6 ps
mobility, remote donors = 2.378e+06 cm2/Vs
mobility, large-spacer formula = 1.744e+06 cm2/Vs
ratio tau_t/tau_q = 98.11
rms angle measure sqrt(2/ratio) = 8.18 deg
d (nm) | kF d | 4(kF d)^2 | expansion | full ratio
10 | 1.121 | 5.03 | 6.94 | 7.98
20 | 2.242 | 20.11 | 27.14 | 27.47
40 | 4.484 | 80.42 | 97.70 | 98.11
80 | 8.968 | 321.70 | 359.46 | 359.74
local exponent in d at fixed n = 1.847
local exponent in kF at fixed d = 2.029
kF d for ratio 10, perfect screening = 1.696
spacer for ratio 10, example density = 11.46 nm
largest phase scale 1/(kF d) = 0.223 rad
quantum mean free path = 179 nm
quantum mean free path / d = 4.47
rms potential = 0.713 meV, over EF = 0.100
Fang-Howard mean depth 3/b = 13.84 nm
case: tau_q (ps) | mobility (cm2/Vs) | ratio
finite thickness: 1.045 | 3.581e+06 | 130.51
local field: 0.839 | 1.844e+06 | 83.68
correlated donors: 8.995 | 1.315e+07 | 55.71
background only: 51.637 | 9.080e+06 | 6.70
random donors + background: 0.907 | 1.885e+06 | 79.13
correlated donors + background: 7.660 | 5.372e+06 | 26.71
donor freezing temperature = 100 K (rough)
donor coupling (Coulomb/thermal energy) = 1.03
background density = 1.0e+14 cm^-3 (rough)
background half-slab = 200 nm
kB T / EF = 0.0181
phonon inputs: 8 eV, 5300 kg/m3, 5200 m/s
Bloch-Grueneisen temperature = 8.90 K
deformation phonon rate / donor rate (equipartition, overestimate) = 0.0455
success
```
